**Image-potential shift of a Fang-Howard inversion state**

The program evaluates \(\langle V\rangle=e^2(\varepsilon_s-\varepsilon_{ox})\langle1/z\rangle/[16\pi\varepsilon_0\varepsilon_s(\varepsilon_s+\varepsilon_{ox})]\), where \(\varepsilon_s\) and \(\varepsilon_{ox}\) are the relative permittivities of silicon and oxide and \(z\) is the distance into the silicon. For a centroid of 3 nm the output gives 7.69 meV upward. The program asserts that the image energy agrees with the mechanical work against the field of the induced surface charge, and that the moments of the state agree with quadrature. It asserts the gate's reflection factor and the screening by a charge sheet against a discretized Poisson equation. It also asserts that the first-order shift is the slope of the variational energy with respect to the strength of the image potential, and it compares the grid solution of the bare triangular well with Airy functions. In the same field the full hard-wall shift is 6.58 meV, and a gate behind 10 nm of oxide reduces the first-order Fang-Howard shift to 5.09 meV. The remaining lines size oxide penetration, depletion curvature, the oxide's fast response, mobile charge and the light-mass valleys.

## Numerical check

```python
"""
Image-potential shift of an inversion-layer electron at a Si/SiO2 interface.
Result under test, for psi(z) = sqrt(b^3/2) z exp(-b z/2), z > 0:
  shift = e^2 (eps_s-eps_ox) <1/z> / [16 pi eps0 eps_s (eps_s+eps_ox)],
  <1/z> = b/2 = 3/(2 <z>).
eps_s, eps_ox: relative permittivities; z: distance into silicon;
b: inverse-length parameter; e: elementary charge; eps0: vacuum permittivity.
Internal units are eV and nm; electric fields are in V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, ai_zeros

eps_s, eps_ox = 11.7, 3.9
centroid = 3.0
b = 3.0 / centroid
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hbar2_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18
mass, light_mass = 0.916, 0.19
contrast = (eps_s - eps_ox) / (eps_s + eps_ox)
image_coefficient = coulomb * contrast / (4 * eps_s)
shift = image_coefficient * b / 2


def density(z, parameter=b):
    return parameter**3 / 2 * z**2 * np.exp(-parameter * z)


# Moments by quadrature.
norm = quad(density, 0, np.inf)[0]
mean_z = quad(lambda z: z * density(z), 0, np.inf)[0]
mean_inverse = quad(lambda z: b**3 / 2 * z * np.exp(-b * z), 0, np.inf)[0]
mean_z2 = quad(lambda z: z**2 * density(z), 0, np.inf)[0]
assert abs(norm - 1) < 1e-8
assert abs(mean_z - centroid) < 1e-7
assert abs(mean_inverse - 3 / (2 * centroid)) < 1e-8

# Image energy from surface charge and mechanical work.
field_plus, field_minus = np.linalg.solve(
    np.array([[eps_s, -eps_ox], [1.0, 1.0]]), np.array([0.0, 2.0]))
jump_per_source_field = field_plus - field_minus


def image_force(z):
    def ring(u):
        r = z * u
        distance3 = (r * r + z * z)**1.5
        source_field = -coulomb * z / (eps_s * distance3)
        jump = jump_per_source_field * source_field
        return z * jump / 2 * r * z / distance3
    return quad(ring, 0, np.inf)[0]


work = quad(image_force, centroid, np.inf)[0]
image_at_centroid = image_coefficient / centroid
assert abs(work / image_at_centroid - 1) < 1e-6
shift_from_work = work * centroid * mean_inverse
assert abs(shift_from_work / shift - 1) < 1e-6
assert shift > 0


# Discretised Poisson equation for one in-plane wavevector k.
def poisson_response(k, oxide, source, sheet=0.0):
    h, silicon = 0.05, 200.0
    oxide_cells = int(round(oxide / h))
    cells = oxide_cells + int(round(silicon / h))
    permittivity = np.where(np.arange(cells) < oxide_cells, eps_ox, eps_s)
    pair = permittivity[:-1] + permittivity[1:]
    matrix = np.zeros((3, cells - 1))
    matrix[1] = pair / h + k * k * h * pair / 2
    matrix[0, 1:] = -permittivity[1:-1] / h
    matrix[2, :-1] = -permittivity[1:-1] / h
    index = oxide_cells + int(round(source / h)) - 1
    matrix[1, index] += sheet
    right = np.zeros(cells - 1)
    right[index] = 1.0
    return solve_banded((1, 1), matrix, right)[index]


def gate_reflection(k, oxide):
    hyper = np.tanh(k * oxide)
    return (eps_s * hyper - eps_ox) / (eps_s * hyper + eps_ox)


oxide_thickness = 10.0
for k in (0.05, 0.1, 0.2):
    response = poisson_response(k, oxide_thickness, centroid)
    reflected = (2 * eps_s * k * response - 1) * np.exp(2 * k * centroid)
    assert abs(reflected - gate_reflection(k, oxide_thickness)) < 1e-3


def gated_shift(oxide):
    edges = [0, 1e-3, 1e-2, 0.1, 1, np.inf]
    integral = sum(quad(lambda k: gate_reflection(k, oxide)
                        / (1 + 2 * k / b)**3, lo, hi)[0]
                   for lo, hi in zip(edges[:-1], edges[1:]))
    return coulomb / (2 * eps_s) * integral


shift_gate = gated_shift(oxide_thickness)
# A gate one micrometre away still has a small long-range attraction.
assert abs(gated_shift(1000.0) / shift - 1) < 0.01
assert shift_gate < shift

# Triangular well whose variational centroid is the given centroid.
field = hbar2_m0 * b**3 / (12 * mass)


def trial_energy(parameter, strength=0.0):
    def integrand(z):
        envelope2 = parameter**3 / 2 * np.exp(-parameter * z)
        kinetic = (hbar2_m0 / (2 * mass) * envelope2
                   * (1 - parameter * z / 2)**2)
        return (kinetic + field * z**3 * envelope2
                + strength * image_coefficient * z * envelope2)
    return quad(integrand, 0, np.inf, epsabs=1e-12, epsrel=1e-11)[0]


def optimum(strength):
    return minimize_scalar(lambda p: trial_energy(p, strength),
                           bounds=(0.5, 1.5), method="bounded",
                           options={"xatol": 1e-8})


plain, relaxed = optimum(0.0), optimum(1.0)
assert abs(plain.x - b) < 1e-5
slope = (optimum(0.01).fun - optimum(-0.01).fun) / 0.02
assert abs(slope / shift - 1) < 1e-3
shift_relaxed = relaxed.fun - plain.fun
curvature = hbar2_m0 / (4 * mass) + 6 * field / b**3
second_order = -shift**2 / (2 * curvature)
# The cubic term of the energy in b makes a difference below 15 percent.
assert abs((shift_relaxed - shift) / second_order - 1) < 0.15

# Hard-wall well by diagonalisation, checked with Airy functions.
step = 0.02
grid = step * np.arange(1, 2000)
hop = hbar2_m0 / (2 * mass * step**2)


def ground(potential):
    values, vectors = eigh_tridiagonal(
        2 * hop + potential, -hop * np.ones(len(grid) - 1),
        select="i", select_range=(0, 0))
    return values[0], vectors[:, 0]


energy_bare, state_bare = ground(field * grid)
energy_image, _ = ground(field * grid + image_coefficient / grid)
length = (hbar2_m0 / (2 * mass * field))**(1 / 3)
zero = -ai_zeros(1)[0][0]
energy_airy = zero * field * length
assert abs(energy_bare / energy_airy - 1) < 1e-4
airy_norm = quad(lambda x: airy(x - zero)[0]**2, 0, 20)[0]
airy_inverse = quad(lambda x: airy(x - zero)[0]**2 / x,
                    0, 20)[0] / airy_norm / length
airy_centroid = quad(lambda x: x * airy(x - zero)[0]**2,
                     0, 20)[0] / airy_norm * length
assert abs(np.sum(state_bare**2 / grid) / airy_inverse - 1) < 1e-3
shift_airy = image_coefficient * airy_inverse
shift_full = energy_image - energy_bare
assert 0 < shift_full < shift_airy < shift

# Finite oxide barrier: Airy function matched to a decaying exponential.
barrier, oxide_mass = 3.1, 0.5


def decay(energy):
    return np.sqrt(2 * oxide_mass * (barrier - energy) / hbar2_m0)


def mismatch(x):
    value, derivative = airy(-x)[:2]
    return (derivative * oxide_mass
            - decay(x * field * length) * length * mass * value)


penetration = (brentq(mismatch, 1.5, zero) - zero) * field * length
kappa = decay(energy_airy)
penetration_estimate = -field * oxide_mass / (mass * kappa)
assert abs(penetration / penetration_estimate - 1) < 0.02

# Other neglected effects.
layer = 0.5
layer_fraction = quad(lambda z: b**3 / 2 * z * np.exp(-b * z),
                      0, layer)[0] / mean_inverse
assert abs(layer_fraction - 1 + (1 + b * layer) * np.exp(-b * layer)) < 1e-8
eps_fast = 2.1
shift_fast = (coulomb * (eps_s - eps_fast)
              / (8 * eps_s * (eps_s + eps_fast)) * b)
shift_light = shift * (light_mass / mass)**(1 / 3)
bending = 0.8
depletion_width = 2 * bending / field
depletion_density = eps_s * field / (4 * np.pi * coulomb)
doping = depletion_density / depletion_width
curvature_shift = -field * mean_z2 / (2 * depletion_width)

temperature, sheet_density = 300.0, 1e-4
thermal = const.k * temperature / const.e
# Mean of min(z,z') is the integral of the squared survival probability.
survival = lambda z: np.exp(-b * z) * (1 + b * z + (b * z)**2 / 2)
mean_minimum = quad(lambda z: survival(z)**2, 0, np.inf)[0]
assert abs(mean_minimum - 33 / (16 * b)) < 1e-7
hartree = 4 * np.pi * coulomb * sheet_density * mean_minimum / eps_s
eps_mean = (eps_s + eps_ox) / 2
sheet_response = 4 * np.pi * coulomb * sheet_density / thermal
screening_wavevector = sheet_response / (2 * eps_mean)
screened = poisson_response(0.05, 200.0, 0.0, sheet_response)
expected = 1 / (2 * eps_mean * (0.05 + screening_wavevector))
assert abs(screened / expected - 1) < 1e-3
density_crossover = sheet_density / (screening_wavevector * 2 * centroid)
states = 2 * light_mass / (np.pi * hbar2_m0)
occupation = sheet_density / (states * thermal)
assert occupation < 0.05

rows = [
    ("silicon relative permittivity", eps_s, "1"),
    ("oxide relative permittivity", eps_ox, "1"),
    ("centroid", centroid, "nm"),
    ("Fang-Howard b", b, "1/nm"),
    ("e^2/(4 pi eps0)", coulomb, "eV nm"),
    ("dielectric contrast", contrast, "1"),
    ("image coefficient A", 1e3 * image_coefficient, "meV nm"),
    ("mean 1/z", mean_inverse, "1/nm"),
    ("image energy at z = centroid", 1e3 * image_at_centroid, "meV"),
    ("same energy from work", 1e3 * work, "meV"),
    ("FIRST-ORDER SHIFT", 1e3 * shift, "meV"),
    ("first-order shift in SI", shift * const.e, "J"),
    ("heavy normal mass", mass, "m0"),
    ("silicon field", 10 * field, "MV/cm"),
    ("oxide field", 10 * field * eps_s / eps_ox, "MV/cm"),
    ("Fang-Howard well energy", 1e3 * plain.fun, "meV"),
    ("Airy well energy", 1e3 * energy_airy, "meV"),
    ("b after re-optimisation", relaxed.x, "1/nm"),
    ("re-optimised trial shift", 1e3 * shift_relaxed, "meV"),
    ("second-order estimate", 1e3 * second_order, "meV"),
    ("Airy centroid", airy_centroid, "nm"),
    ("Airy mean 1/z", airy_inverse, "1/nm"),
    ("Airy first-order shift", 1e3 * shift_airy, "meV"),
    ("full numerical hard-wall shift", 1e3 * shift_full, "meV"),
    ("oxide thickness for gate case", oxide_thickness, "nm"),
    ("first-order shift with gate", 1e3 * shift_gate, "meV"),
    ("change caused by gate", 1e3 * (shift_gate - shift), "meV"),
    ("oxide barrier", barrier, "eV"),
    ("oxide mass", oxide_mass, "m0"),
    ("oxide penetration shift", 1e3 * penetration, "meV"),
    ("oxide tunnelling exponent", 2 * kappa * oxide_thickness, "1"),
    ("interface layer thickness", layer, "nm"),
    ("share of shift from that layer", 100 * layer_fraction, "%"),
    ("fast oxide permittivity (rough)", eps_fast, "1"),
    ("shift with fast permittivity", 1e3 * shift_fast, "meV"),
    ("light normal mass", light_mass, "m0"),
    ("light-mass shift, same field", 1e3 * shift_light, "meV"),
    ("band bending", bending, "V"),
    ("depletion width", depletion_width, "nm"),
    ("implied acceptor doping", doping * 1e21, "cm^-3"),
    ("depletion curvature shift", 1e3 * curvature_shift, "meV"),
    ("temperature", temperature, "K"),
    ("thermal energy", 1e3 * thermal, "meV"),
    ("inversion density", sheet_density * 1e14, "cm^-2"),
    ("depletion charge density", depletion_density * 1e14, "cm^-2"),
    ("mobile-charge Hartree energy", 1e3 * hartree, "meV"),
    ("screening length", 1 / screening_wavevector, "nm"),
    ("density for 6 nm screening", density_crossover * 1e14, "cm^-2"),
    ("density / (states times kT)", occupation, "1"),
]
for label, value, unit in rows:
    print(f"{label}: {value:.5g} {unit}")
print("all assertions hold")
```

It prints:

```
silicon relative permittivity: 11.7 1
oxide relative permittivity: 3.9 1
centroid: 3 nm
Fang-Howard b: 1 1/nm
e^2/(4 pi eps0): 1.44 eV nm
dielectric contrast: 0.5 1
image coefficient A: 15.384 meV nm
mean 1/z: 0.5 1/nm
image energy at z = centroid: 5.1281 meV
same energy from work: 5.1281 meV
FIRST-ORDER SHIFT: 7.6921 meV
first-order shift in SI: 1.2324e-21 J
heavy normal mass: 0.916 m0
silicon field: 0.069323 MV/cm
oxide field: 0.20797 MV/cm
Fang-Howard well energy: 31.195 meV
Airy well energy: 29.453 meV
b after re-optimisation: 0.89068 1/nm
re-optimised trial shift: 7.2545 meV
second-order estimate: -0.47418 meV
Airy centroid: 2.8324 nm
Airy mean 1/z: 0.45945 1/nm
Airy first-order shift: 7.0682 meV
full numerical hard-wall shift: 6.5809 meV
oxide thickness for gate case: 10 nm
first-order shift with gate: 5.0939 meV
change caused by gate: -2.5982 meV
oxide barrier: 3.1 eV
oxide mass: 0.5 m0
oxide penetration shift: -0.59502 meV
oxide tunnelling exponent: 126.96 1
interface layer thickness: 0.5 nm
share of shift from that layer: 9.0204 %
fast oxide permittivity (rough): 2.1 1
shift with fast permittivity: 10.702 meV
light normal mass: 0.19 m0
light-mass shift, same field: 4.5534 meV
band bending: 0.8 V
depletion width: 230.8 nm
implied acceptor doping: 1.942e+16 cm^-3
depletion curvature shift: -0.18021 meV
temperature: 300 K
thermal energy: 25.852 meV
inversion density: 1e+10 cm^-2
depletion charge density: 4.4823e+11 cm^-2
mobile-charge Hartree energy: 0.31898 meV
screening length: 222.87 nm
density for 6 nm screening: 3.7145e+11 cm^-2
density / (states times kT): 0.0024368 1
all assertions hold
```
